# Band splitting of a half-and-half random alloy in the coherent-potential approximation: a numerical check

```python
# Result under test: in the coherent-potential approximation (CPA) a random
# half-and-half alloy with a semicircular host band of half-width D splits
# into two bands exactly when the site-energy separation delta exceeds D.
# Symbols (energies in eV, zero at the mean site energy):
#   a = delta/2 : site energies are +a (species A) and -a (species B)
#   t = D/2     : t^2 is the second moment of the host density of states
#   F, Sigma    : averaged site Green function and coherent potential
#   u = Sigma + 1/F, which obeys a cubic equation for the semicircular host
import numpy as np
from scipy.constants import k as k_B, e as q_e

rng = np.random.default_rng(7)
D = 1.2
delta = 1.8
a = delta / 2


def semicircle_nodes(n, half_width):
    """Gauss-Chebyshev rule for averages over the semicircular density."""
    angle = np.arange(1, n + 1) * np.pi / (n + 1)
    return half_width * np.cos(angle), 2 / (n + 1) * np.sin(angle)**2


def solve_cpa(z, site, nodes, weights):
    """Solve the CPA by iteration for any host given by nodes and weights."""
    z = np.atleast_1d(np.asarray(z, complex))
    sigma = np.zeros_like(z)
    for _ in range(8000):
        F = (1 / ((z - sigma)[:, None] - nodes)) @ weights
        u = sigma + 1 / F
        F_mean = 0.5 / (u - site) + 0.5 / (u + site)
        if np.max(abs(F_mean - F)) < 1e-11:
            break
        sigma = u - 1 / F_mean
    t_mean = sum(0.5 * (s - sigma) / (1 - (s - sigma) * F)
                 for s in (site, -site))
    assert np.max(abs(F * t_mean * F)) < 1e-8, "CPA not converged"
    return F, sigma


def cubic_roots(z, site, half_width):
    t2 = half_width**2 / 4
    return np.roots([1, -z, t2 - site**2, z * site**2])


def physical_u(z, site, half_width):
    roots = cubic_roots(z, site, half_width)
    return roots[np.argmax(roots.imag)]


def density(E, site, half_width):
    """Density of states on the real axis from the cubic, in 1/eV."""
    u = physical_u(E, site, half_width)
    return max(u.imag, 0.0) / (np.pi * half_width**2 / 4)


def edges(site, half_width):
    """Closed forms of inner and outer band edges (inner = 0 if unsplit)."""
    t = half_width / 2
    s = np.sqrt(t**2 + 8 * site**2)
    outer = np.sqrt((2*site**2 + t**2 + t*s) / 2) * (s + 3*t) / (s + t)
    if site <= t:
        return 0.0, outer
    inner = np.sqrt((2*site**2 + t**2 - t*s) / 2) * (s - 3*t) / (s - t)
    return inner, outer


def bisect_edge(empty, filled, site, half_width):
    """Locate a band edge by looking for non-real roots of the cubic."""
    for _ in range(70):
        mid = (empty + filled) / 2
        if physical_u(mid, site, half_width).imag > 1e-6:
            filled = mid
        else:
            empty = mid
    return (empty + filled) / 2


# --- Host Green function and the CPA solved from its definition ---
nodes, weights = semicircle_nodes(2000, D)
z_test = np.linspace(-2.2, 2.2, 23) + 0.02j
F_host = (1 / (z_test[:, None] - nodes)) @ weights
assert np.max(abs(1 / F_host + D**2 / 4 * F_host - z_test)) < 1e-9
worst_cpa = 0.0
for ratio in (0.5, 0.9, 1.2, 1.5, 2.5):
    site = ratio * D / 2
    F_def, _ = solve_cpa(z_test, site, nodes, weights)
    F_cubic = np.array([(z - physical_u(z, site, D)) / (D**2 / 4)
                        for z in z_test])
    worst_cpa = max(worst_cpa, np.max(abs(F_def - F_cubic)))
assert worst_cpa < 1e-6

# --- Exactly one root of the cubic lies in the upper half-plane ---
for _ in range(500):
    z = rng.uniform(-3, 3) + 1j * rng.uniform(0.01, 2)
    roots = cubic_roots(z, rng.uniform(0.1, 2), D)
    assert np.sum(roots.imag > 0) == 1

# --- Band centre: density and coherent potential below and above D ---
fine_nodes, fine_weights = semicircle_nodes(6000, D)
eta_small = 0.002
centre = {}
for ratio in (0.5, 0.8):
    dl = ratio * D
    F_c, sig_c = solve_cpa(1j * eta_small, dl / 2, fine_nodes, fine_weights)
    rho_formula = 2 * np.sqrt(D**2 - dl**2) / (np.pi * D**2)
    sig_formula = -1j * dl**2 / (2 * np.sqrt(D**2 - dl**2))
    assert abs(-F_c[0].imag / np.pi / rho_formula - 1) < 0.01
    assert abs(sig_c[0] / sig_formula - 1) < 0.02
    centre[ratio] = (rho_formula, -sig_formula.imag)
z_gap = 0.005j
_, sig_gap = solve_cpa(z_gap, a, nodes, weights)
pole_residue = (delta**2 - D**2) / 4
assert abs(sig_gap[0] * z_gap / pole_residue - 1) < 0.01

# --- Splitting criterion and edge formulas against the cubic itself ---
for ratio in (0.3, 0.7, 0.95, 0.99):
    site = ratio * D / 2
    outer = edges(site, D)[1]
    scan = np.linspace(-0.999 * outer, 0.999 * outer, 201)
    assert min(density(E, site, D) for E in scan) > 0
    assert abs(bisect_edge(site + 2 * D, 0.0, site, D) - outer) < 1e-7
for ratio in (1.05, 1.5, 3.0):
    site = ratio * D / 2
    inner, outer = edges(site, D)
    assert density(0.0, site, D) < 1e-6 and inner > 0
    assert abs(bisect_edge(0.0, site, site, D) - inner) < 1e-7
    assert abs(bisect_edge(site + 2 * D, site, site, D) - outer) < 1e-7

# --- Laws at and just above the threshold ---
E_tiny = 1e-6
cube_root_law = np.sqrt(3) / (2*np.pi) * E_tiny**(1/3) / (D/2)**(4/3)
assert abs(density(E_tiny, D / 2, D) / cube_root_law - 1) < 0.01
near = 1.001 * D
gap_near = 2 * bisect_edge(0.0, near / 2, near / 2, D)
law_near = 4/3 * np.sqrt(2/3) * (near - D)**1.5 / np.sqrt(D)
assert abs(gap_near / law_near - 1) < 0.01

# --- Weight of the upper band and its share of A and B states ---
E_in, E_out = edges(a, D)
gap = 2 * E_in
n_angle = 2000
theta = (np.arange(n_angle) + 0.5) * np.pi / n_angle
E_band = (E_in + E_out) / 2 - (E_out - E_in) / 2 * np.cos(theta)
dE = (E_out - E_in) / 2 * np.sin(theta) * np.pi / n_angle
u_band = np.array([physical_u(E, a, D) for E in E_band])
share_A = np.sum(-(1 / (u_band - a)).imag / np.pi * dE)
share_B = np.sum(-(1 / (u_band + a)).imag / np.pi * dE)
upper_weight = (share_A + share_B) / 2
assert abs(upper_weight - 0.5) < 1e-4

# --- Random matrices: semicircular host plus two site energies ---
N = 1200


def random_alloy(site):
    M = rng.normal(size=(N, N))
    H = (M + M.T) / np.sqrt(2) * (D / 2) / np.sqrt(N)
    H[np.diag_indices(N)] += np.where(np.arange(N) < N // 2, site, -site)
    return H


levels, vectors = np.linalg.eigh(random_alloy(a))
gap_matrix = levels[N // 2] - levels[N // 2 - 1]
share_A_matrix = np.sum(vectors[:N // 2, N // 2:]**2) / (N // 2)
assert abs(levels[N // 2] - E_in) < 0.03
assert abs(levels[N // 2 - 1] + E_in) < 0.03
assert abs(levels[-1] - E_out) < 0.04 and abs(levels[0] + E_out) < 0.04
assert abs(share_A_matrix - share_A) < 0.01
levels_low = np.linalg.eigvalsh(random_alloy(0.8 * D / 2))
window = 0.1
E_win = np.linspace(-window, window, 401)
expected = np.trapezoid([density(E, 0.4 * D, D) for E in E_win], E_win) \
    if hasattr(np, "trapezoid") else \
    np.trapz([density(E, 0.4 * D, D) for E in E_win], E_win)
inside = levels_low[abs(levels_low) < window]
assert abs(len(inside) / N - expected) < 0.004
assert np.max(np.diff(inside)) < 0.02

# --- Perfect AB order on a bipartite host: gap even for delta < D ---
n_half = 400
delta_order = 0.3 * D
M = rng.normal(size=(n_half, n_half)) * (D / 2) / np.sqrt(n_half)
unit = np.eye(n_half) * delta_order / 2
ordered = np.linalg.eigvalsh(np.block([[unit, M], [M.T, -unit]]))
gap_order = ordered[n_half] - ordered[n_half - 1]
assert abs(gap_order - delta_order) < 2e-3

# --- Neglected effects: fcc host of the same second moment ---
hop = D / (4 * np.sqrt(3))
eta = 0.01


def torus(n):
    x = 2 * np.pi * np.arange(n) / n
    return np.meshgrid(x, x, x, indexing="ij")


x, y, w = torus(48)
fcc_band = -4 * hop * (np.cos(x)*np.cos(y) + np.cos(y)*np.cos(w)
                       + np.cos(w)*np.cos(x))
assert abs(np.mean(fcc_band**2) - D**2 / 4) < 1e-10
counts, borders = np.histogram(fcc_band.ravel(), bins=600)
fcc_nodes = (borders[1:] + borders[:-1]) / 2
fcc_weights = counts / counts.sum()


def integrate(values, grid):
    return np.sum((values[1:] + values[:-1]) / 2 * np.diff(grid))


E_gap = np.linspace(-E_in, E_in, 81)
F_semi = np.array([(z - physical_u(z, a, D)) / (D**2 / 4)
                   for z in E_gap + 1j * eta])
frac_semi = integrate(-F_semi.imag / np.pi, E_gap)
F_fcc, _ = solve_cpa(E_gap + 1j * eta, a, fcc_nodes, fcc_weights)
frac_fcc = integrate(-F_fcc.imag / np.pi, E_gap)

L = 6
grid = np.array([(i, j, m) for i in range(2*L) for j in range(2*L)
                 for m in range(2*L) if (i + j + m) % 2 == 0])
dist = abs(grid[:, None, :] - grid[None, :, :])
dist = np.minimum(dist, 2 * L - dist)
hopping = -hop * (np.sum(dist**2, axis=2) == 2)
n_sites = len(grid)
assert np.all(np.sum(hopping != 0, axis=1) == 12)


def broadened_fraction(ev):
    return np.mean(np.arctan((E_in - ev) / eta)
                   + np.arctan((E_in + ev) / eta)) / np.pi


samples, sharp = [], []
for _ in range(8):
    species = rng.permutation(np.repeat([a, -a], n_sites // 2))
    ev = np.linalg.eigvalsh(hopping + np.diag(species))
    samples.append(broadened_fraction(ev))
    sharp.append(np.mean(abs(ev) < E_in))
frac_cell = np.mean(samples)
frac_error = np.std(samples, ddof=1) / np.sqrt(len(samples))


def cupt_edges(n):
    """Band edges for alternating A and B planes along [111]."""
    x, y, w = torus(n)
    intra = -2 * hop * (np.cos(x-y) + np.cos(y-w) + np.cos(w-x))
    inter = -2 * hop * (np.cos(x+y) + np.cos(y+w) + np.cos(w+x))
    root = np.sqrt(a**2 + inter**2)
    return np.max(intra - root), np.min(intra + root)


plane = np.where((grid.sum(axis=1) // 2) % 2 == 0, a, -a)
ev = np.linalg.eigvalsh(hopping + np.diag(plane))
low_edge, high_edge = cupt_edges(2 * L)
assert abs(ev[n_sites // 2 - 1] - low_edge) < 1e-9
assert abs(ev[n_sites // 2] - high_edge) < 1e-9
low_edge, high_edge = cupt_edges(72)

# --- Other neglected effects, from rough typical inputs ---
lattice_GaAs, lattice_GaSb = 0.565, 0.610      # nm, rough
stretch = lattice_GaSb / lattice_GaAs          # half-spread of 1/d^2 law
V_s, sep_s, V_p, sep_p = 1.6, 7.0, 2.2, 12.0   # eV, rough cation couplings
mix = 4 * (V_s / sep_s)**2 + 4 * (V_p / sep_p)**2
cation_weight = mix / (1 + mix)

print("INPUTS (rough, deep anion-s band of GaAs0.5Sb0.5)")
print(f"half-bandwidth D = {D:.2f} eV")
print(f"site-energy separation delta = {delta:.2f} eV")
print(f"ratio delta/D = {delta/D:.3f}")
print("CPA RESULTS")
print(f"inner band edge = {E_in:.4f} eV")
print(f"outer band edge = {E_out:.4f} eV")
print(f"gap = {gap:.4f} eV")
print(f"width of each sub-band = {E_out-E_in:.4f} eV")
print(f"weight of upper sub-band = {upper_weight:.4f}")
print(f"share of A-site states in upper sub-band = {share_A:.4f}")
print(f"share of B-site states in upper sub-band = {share_B:.4f}")
print(f"residue of Sigma at centre = {pole_residue:.4f} eV^2")
print("SAME D, OTHER SEPARATIONS")
for ratio, (rho, damping) in centre.items():
    print(f"delta/D = {ratio:.2f}: rho(0) = {rho:.4f} 1/eV, "
          f"-Im Sigma(0) = {damping:.4f} eV")
for ratio in (1.05, 1.2, 2.0):
    print(f"delta/D = {ratio:.2f}: gap = {2*edges(ratio*D/2, D)[0]:.4f} eV")
print(f"delta/D = 1.001: gap = {gap_near:.3e} eV, law {law_near:.3e} eV")
print("CHECKS")
print(f"largest CPA-cubic difference in F = {worst_cpa:.1e} 1/eV")
print(f"random matrix size = {N}")
print(f"random-matrix gap = {gap_matrix:.4f} eV")
print(f"random-matrix A share in upper band = {share_A_matrix:.4f}")
print(f"delta/D = 0.80, |E| < {window:.1f} eV: fraction of states "
      f"{len(inside)/N:.4f} (matrix), {expected:.4f} (CPA)")
print(f"ordered bipartite host, delta = {delta_order:.3f} eV: "
      f"gap = {gap_order:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"separation that guarantees a gap, 2D = {2*D:.2f} eV")
print(f"fcc hopping magnitude = {hop:.4f} eV")
print(f"fcc host band from {fcc_band.min():.3f} to {fcc_band.max():.3f} eV")
print(f"States inside the semicircle CPA gap, broadening {eta:.2f} eV:")
print(f"  semicircle CPA = {100*frac_semi:.2f} %")
print(f"  fcc-host CPA = {100*frac_fcc:.2f} %")
print(f"  random fcc supercells = {100*frac_cell:.2f} "
      f"+/- {100*frac_error:.2f} %")
print(f"  supercells without broadening = {100*np.mean(sharp):.2f} %")
print(f"supercells: {len(samples)} samples of {n_sites} sites")
print(f"CuPt-ordered fcc gap = {high_edge-low_edge:.4f} eV")
print(f"bond-length factor on D = {stretch:.3f}")
print(f"gap for D times / over this factor = {2*edges(a, D*stretch)[0]:.3f}"
      f" / {2*edges(a, D/stretch)[0]:.3f} eV")
for dl in (1.5, 2.1):
    print(f"gap for delta = {dl:.1f} eV: {2*edges(dl/2, D)[0]:.3f} eV")
print(f"rough cation couplings s, p = {V_s:.1f}, {V_p:.1f} eV")
print(f"rough cation level distances s, p = {sep_s:.0f}, {sep_p:.0f} eV")
print(f"estimated cation weight in the band = {cation_weight:.2f}")
print(f"thermal energy at 300 K = {k_B*300/q_e:.4f} eV")
print("success")
```

Output:

```
INPUTS (rough, deep anion-s band of GaAs0.5Sb0.5)
half-bandwidth D = 1.20 eV
site-energy separation delta = 1.80 eV
ratio delta/D = 1.500
CPA RESULTS
inner band edge = 0.1834 eV
outer band edge = 1.8293 eV
gap = 0.3667 eV
width of each sub-band = 1.6460 eV
weight of upper sub-band = 0.5000
share of A-site states in upper sub-band = 0.9444
share of B-site states in upper sub-band = 0.0556
residue of Sigma at centre = 0.4500 eV^2
SAME D, OTHER SEPARATIONS
delta/D = 0.50: rho(0) = 0.4594 1/eV, -Im Sigma(0) = 0.1732 eV
delta/D = 0.80: rho(0) = 0.3183 1/eV, -Im Sigma(0) = 0.6400 eV
delta/D = 1.05: gap = 0.0142 eV
delta/D = 1.20: gap = 0.1052 eV
delta/D = 2.00: gap = 0.8856 eV
delta/D = 1.001: gap = 4.129e-05 eV, law 4.131e-05 eV
CHECKS
largest CPA-cubic difference in F = 2.5e-11 1/eV
random matrix size = 1200
random-matrix gap = 0.3726 eV
random-matrix A share in upper band = 0.9444
delta/D = 0.80, |E| < 0.1 eV: fraction of states 0.0658 (matrix), 0.0655 (CPA)
ordered bipartite host, delta = 0.360 eV: gap = 0.3600 eV
NEGLECTED EFFECTS
separation that guarantees a gap, 2D = 2.40 eV
fcc hopping magnitude = 0.1732 eV
fcc host band from -2.078 to 0.693 eV
States inside the semicircle CPA gap, broadening 0.01 eV:
  semicircle CPA = 0.42 %
  fcc-host CPA = 0.82 %
  random fcc supercells = 1.08 +/- 0.08 %
  supercells without broadening = 0.87 %
supercells: 8 samples of 864 sites
CuPt-ordered fcc gap = 0.2412 eV
bond-length factor on D = 1.080
gap for D times / over this factor = 0.284 / 0.449 eV
gap for delta = 1.5 eV: 0.144 eV
gap for delta = 2.1 eV: 0.619 eV
rough cation couplings s, p = 1.6, 2.2 eV
rough cation level distances s, p = 7, 12 eV
estimated cation weight in the band = 0.26
thermal energy at 300 K = 0.0259 eV
success
```
